# The DFT+U term that accompanies a sum of eigenvalues: test program

```python
"""
Result under test: when a DFT+U total energy is assembled from the sum of
occupied eigenvalues, the +U term to add is C = E_U - sum_s Tr[V_s n_s]:
  Dudarev:       C = (U-J)/2 * sum_s Tr[n_s n_s]
  Liechtenstein: C = -E_ee + U/2 * N^2 - J/2 * sum_s N_s^2
                 (fully localized double counting)
n[s]: occupation matrix of the d shell for spin s, n[a,m] = <a|rho|m>
N_s = Tr n[s], N = sum_s N_s; V_s: potential, dE_U = sum_s Tr[V_s dn_s]
E_ee: direct minus exchange energy of the shell; U, J: Coulomb parameters.
The model has 5 d and 5 ligand orbitals plus a non-quadratic mean-field
energy that plays the part of Hartree and exchange-correlation.
All energies are in eV unless a label says otherwise.
"""
import math
import numpy as np
from scipy.special import lpmv
from scipy import constants

HARTREE = constants.physical_constants["Hartree energy in eV"][0]
U0, J0 = 4.0, 1.0
F4_OVER_F2 = 0.625
NUM_D = 5
EYE = np.eye(NUM_D)


# ---------- Coulomb tensor from real harmonics by exact quadrature ----------
def real_harmonic(l, m, x, phi):
    k = abs(m)
    norm = math.sqrt((2 * l + 1) / (4 * math.pi)
                     * math.factorial(l - k) / math.factorial(l + k))
    if m == 0:
        angular = np.ones_like(phi)
    elif m > 0:
        angular = math.sqrt(2) * np.cos(k * phi)
    else:
        angular = math.sqrt(2) * np.sin(k * phi)
    return norm * lpmv(k, l, x) * angular


nodes, node_weights = np.polynomial.legendre.leggauss(16)
angles = 2 * np.pi * np.arange(24) / 24
X, PHI = [g.ravel() for g in np.meshgrid(nodes, angles, indexing="ij")]
WEIGHT = np.repeat(node_weights, 24) * 2 * np.pi / 24
D_ORBITALS = np.array([real_harmonic(2, m, X, PHI) for m in range(-2, 3)])
assert np.allclose((D_ORBITALS * WEIGHT) @ D_ORBITALS.T, EYE, atol=1e-12)


def angular_tensor(k):
    """Tensor <m p|v|a b> multiplying the Slater integral F^k."""
    total = np.zeros((NUM_D,) * 4)
    for q in range(-k, k + 1):
        g = (D_ORBITALS * WEIGHT * real_harmonic(k, q, X, PHI)) @ D_ORBITALS.T
        total += np.einsum("ma,pb->mpab", g, g)
    return total * 4 * np.pi / (2 * k + 1)


F2_PER_J = 14 / (1 + F4_OVER_F2)
TENSOR_U = angular_tensor(0)
TENSOR_J = F2_PER_J * (angular_tensor(2) + F4_OVER_F2 * angular_tensor(4))


def coulomb_kernels(U, J):
    """Kernels for opposite spins and for equal spins (with exchange)."""
    direct = U * TENSOR_U + J * TENSOR_J
    return direct, direct - direct.transpose(0, 1, 3, 2)


def isotropic_kernels(U, J):
    direct = np.einsum("ma,pb->mpab", EYE, EYE)
    exchange = np.einsum("mb,pa->mpab", EYE, EYE)
    return U * direct, (U - J) * (direct - exchange)


def interaction_energy(n, kernels):
    opposite, equal = kernels
    value = 0.0
    for s in (0, 1):
        value += 0.5 * np.einsum("mpab,am,bp->", opposite, n[s], n[1 - s])
        value += 0.5 * np.einsum("mpab,am,bp->", equal, n[s], n[s])
    return float(np.real(value))


def spin_counts(n):
    return np.array([np.trace(n[s]).real for s in (0, 1)])


def trace_square(n):
    return sum(np.trace(n[s] @ n[s]).real for s in (0, 1))


def trace_product(v, n):
    return sum(np.trace(v[s] @ n[s]).real for s in (0, 1))


# ---------- the two +U functionals, their potentials and corrections ----------
def energy_u(form, n, U, J):
    N = spin_counts(n)
    if form == "Dudarev":
        return 0.5 * (U - J) * (N.sum() - trace_square(n))
    double_counting = (0.5 * U * N.sum() * (N.sum() - 1)
                       - 0.5 * J * np.sum(N * (N - 1)))
    return interaction_energy(n, coulomb_kernels(U, J)) - double_counting


def potential_u(form, n, U, J):
    if form == "Dudarev":
        return np.array([(U - J) * (0.5 * EYE - n[s]) for s in (0, 1)])
    opposite, equal = coulomb_kernels(U, J)
    N = spin_counts(n)
    result = []
    for s in (0, 1):
        v = np.einsum("mpab,bp->ma", opposite, n[1 - s])
        v = v + np.einsum("mpab,bp->ma", equal, n[s])
        result.append(v - (U * (N.sum() - 0.5) - J * (N[s] - 0.5)) * EYE)
    return np.array(result)


def correction(form, n, U, J):
    if form == "Dudarev":
        return 0.5 * (U - J) * trace_square(n)
    N = spin_counts(n)
    return (-interaction_energy(n, coulomb_kernels(U, J))
            + 0.5 * U * N.sum() ** 2 - 0.5 * J * np.sum(N ** 2))


# ---------- model Hamiltonian ----------
D_LEVELS = np.array([-3.0, -2.9, -2.2, -2.8, -1.6])  # xy, yz, z2, xz, x2-y2
HOPPING = np.array([0.8, 0.8, 1.5, 0.8, 1.5])
LIGAND_LEVEL = -5.0
MIX_EG, MIX_T2G = 0.3, 0.1
ELECTRONS = (9, 5)
MEAN_A, MEAN_B = 1.0, 1.0
H0 = np.zeros((10, 10))
H0[:5, :5] = np.diag(D_LEVELS)
H0[2, 4] = H0[4, 2] = MIX_EG
H0[1, 3] = H0[3, 1] = MIX_T2G
H0[5:, 5:] = LIGAND_LEVEL * EYE
H0[:5, 5:] = H0[5:, :5] = np.diag(HOPPING)


def mean_field_energy(n):
    N = spin_counts(n)
    return 0.5 * MEAN_A * N.sum() ** 2 - MEAN_B * np.sum(N ** (4 / 3))


def mean_field_potential(n):
    N = spin_counts(n)
    return MEAN_A * N.sum() - 4 / 3 * MEAN_B * np.cbrt(N)


def diagonalize(form, n, U, J):
    """One step: eigenvalue sum and density matrices from the input n."""
    v_u, v_mean = potential_u(form, n, U, J), mean_field_potential(n)
    eigenvalue_sum, rho = 0.0, []
    for s in (0, 1):
        h = H0.copy()
        h[:5, :5] += v_u[s] + v_mean[s] * EYE
        levels, vectors = np.linalg.eigh(h)
        occupied = vectors[:, :ELECTRONS[s]]
        eigenvalue_sum += levels[:ELECTRONS[s]].sum()
        rho.append(occupied @ occupied.T)
    return eigenvalue_sum, np.array(rho)


def solve(form, U, J):
    n = np.array([np.diag([1.0, 1.0, 1.0, 1.0, 0.0]), 0.05 * EYE])
    for _ in range(2000):
        eigenvalue_sum, rho = diagonalize(form, n, U, J)
        step = rho[:, :5, :5] - n
        if np.abs(step).max() < 1e-12:
            return eigenvalue_sum, rho
        n = n + 0.5 * step
    raise AssertionError("self-consistency not reached")


def direct_total(form, rho, U, J):
    n = rho[:, :5, :5]
    return (sum(np.trace(H0 @ rho[s]) for s in (0, 1))
            + mean_field_energy(n) + energy_u(form, n, U, J))


def mean_field_correction(n):
    return mean_field_energy(n) - mean_field_potential(n) @ spin_counts(n)


def assembled_total(form, U, J):
    eigenvalue_sum, rho = solve(form, U, J)
    n = rho[:, :5, :5]
    return eigenvalue_sum + mean_field_correction(n) + correction(form, n, U, J)


# ---------- tests on general complex occupation matrices ----------
rng = np.random.default_rng(7)


def random_hermitian():
    a = rng.normal(size=(2, 5, 5)) + 1j * rng.normal(size=(2, 5, 5))
    return 0.5 * (a + a.conj().transpose(0, 2, 1))


def random_occupation():
    result = []
    for a in random_hermitian():
        vectors = np.linalg.eigh(a)[1]
        result.append((vectors * rng.uniform(0, 1, 5)) @ vectors.conj().T)
    return np.array(result)


FORMS = ("Dudarev", "Liechtenstein")
direct, equal_spin = coulomb_kernels(U0, J0)
average_u = np.einsum("mpmp->", direct) / 25
average_u_minus_j = np.einsum("mpmp->", equal_spin) / 20
assert abs(average_u - U0) < 1e-10
assert abs(average_u_minus_j - (U0 - J0)) < 1e-10

for _ in range(5):
    n, change = random_occupation(), random_hermitian()
    N = spin_counts(n)
    for form in FORMS:
        slope = (energy_u(form, n + 0.1 * change, U0, J0)
                 - energy_u(form, n - 0.1 * change, U0, J0)) / 0.2
        assert abs(slope - trace_product(potential_u(form, n, U0, J0),
                                         change)) < 1e-9

    # Reductions of the Liechtenstein form to the Dudarev form
    assert abs(energy_u("Liechtenstein", n, U0, 0)
               - energy_u("Dudarev", n, U0, 0)) < 1e-9
    assert abs(correction("Liechtenstein", n, U0, 0)
               - correction("Dudarev", n, U0, 0)) < 1e-9
    e_iso = interaction_energy(n, isotropic_kernels(U0, J0))
    c_iso = -e_iso + 0.5 * U0 * N.sum() ** 2 - 0.5 * J0 * np.sum(N ** 2)
    assert abs(c_iso - correction("Dudarev", n, U0, J0)) < 1e-9

    # Other double countings: Tr[V n] is the slope of E_U under scaling of n
    def charge_only(m):
        total = spin_counts(m).sum()
        return (interaction_energy(m, coulomb_kernels(U0, J0))
                - 0.5 * U0 * total * (total - 1)
                + 0.25 * J0 * total * (total - 2))

    def mean_field_dc(m):
        up, down = spin_counts(m)
        return U0 * up * down + (U0 - J0) * 2 / 5 * (up ** 2 + down ** 2)

    def around_mean(m):
        return (interaction_energy(m, coulomb_kernels(U0, J0))
                - mean_field_dc(m))

    def needed_term(energy):
        return energy(n) - (energy(1.1 * n) - energy(0.9 * n)) / 0.2

    e_ee = interaction_energy(n, coulomb_kernels(U0, J0))
    expected = -e_ee + (0.5 * U0 - 0.25 * J0) * N.sum() ** 2
    assert abs(needed_term(charge_only) - expected) < 1e-9
    assert abs(needed_term(around_mean) + around_mean(n)) < 1e-9
    uniform = np.array([N[s] / 5 * EYE for s in (0, 1)])
    assert abs(interaction_energy(uniform, coulomb_kernels(U0, J0))
               - mean_field_dc(uniform)) < 1e-9

# ---------- worked example ----------
print(f"U = {U0:.1f} eV, J = {J0:.1f} eV, U-J = {U0 - J0:.1f} eV")
print(f"Slater integrals F2 = {F2_PER_J * J0:.4f} eV, "
      f"F4 = {F4_OVER_F2 * F2_PER_J * J0:.4f} eV")
print(f"tensor averages: U {average_u:.6f}, U-J {average_u_minus_j:.6f} eV")
print("d levels xy,yz,z2,xz,x2-y2 (eV):", D_LEVELS)
print("d-ligand hopping, same order (eV):", HOPPING)
print(f"ligand level {LIGAND_LEVEL:.1f} eV; mixing z2/x2-y2 {MIX_EG:.1f}, "
      f"yz/xz {MIX_T2G:.1f} eV")
print(f"mean-field parameters A = {MEAN_A:.1f}, B = {MEAN_B:.1f} eV")
print("electrons up, down:", *ELECTRONS)

pattern = random_hermitian().real
for form in FORMS:
    band, rho = solve(form, U0, J0)
    n = rho[:, :5, :5]
    N = spin_counts(n)
    e_u = energy_u(form, n, U0, J0)
    tr_vn = trace_product(potential_u(form, n, U0, J0), n)
    c_u = correction(form, n, U0, J0)
    c_mean = mean_field_correction(n)
    total_direct = direct_total(form, rho, U0, J0)
    total_band = band + c_mean + c_u
    assert abs(total_direct - total_band) < 1e-8

    # The assembled energy must respond to U and J as a variational energy
    h = 1e-3
    slope_u = (assembled_total(form, U0 + h, J0)
               - assembled_total(form, U0 - h, J0)) / (2 * h)
    slope_j = (assembled_total(form, U0, J0 + h)
               - assembled_total(form, U0, J0 - h)) / (2 * h)
    explicit_u = energy_u(form, n, 1, 0)
    explicit_j = energy_u(form, n, 0, 1)
    assert abs(slope_u - explicit_u) < 1e-5
    assert abs(slope_j - explicit_j) < 1e-5

    print(f"--- {form} ---")
    print(f"d electrons up {N[0]:.5f}, down {N[1]:.5f}")
    print("occupation eigenvalues up:", np.round(np.linalg.eigvalsh(n[0]), 4))
    print("occupation eigenvalues down:", np.round(np.linalg.eigvalsh(n[1]), 4))
    print(f"spin-summed Tr[n n] = {trace_square(n):.5f}")
    if form == "Liechtenstein":
        e_ee = interaction_energy(n, coulomb_kernels(U0, J0))
        print(f"E_ee = {e_ee:.5f} eV, E_dc = {e_ee - e_u:.5f} eV")
        print(f"U/2 N^2 = {0.5 * U0 * N.sum() ** 2:.5f} eV, "
              f"J/2 sum N_s^2 = {0.5 * J0 * np.sum(N ** 2):.5f} eV")
    print(f"E_U = {e_u:.5f} eV, Tr[V n] = {tr_vn:.5f} eV")
    print(f"term to add C = {c_u:.5f} eV = {c_u / HARTREE:.6f} hartree")
    print(f"eigenvalue sum = {band:.5f} eV")
    print(f"mean-field double-counting term = {c_mean:.5f} eV")
    print(f"total from eigenvalues = {total_band:.5f} eV")
    print(f"total from functional  = {total_direct:.5f} eV")
    print(f"total if E_U is added instead of C = {band + c_mean + e_u:.5f} eV")
    print(f"dE/dU: re-solved {slope_u:.6f}, explicit {explicit_u:.6f}")
    print(f"dE/dJ: re-solved {slope_j:.6f}, explicit {explicit_j:.6f}")

    # One diagonalization from an input n that is not self-consistent
    errors = []
    for size in (0.02, 0.01):
        n_in = n + size * pattern
        band_1, rho_1 = diagonalize(form, n_in, U0, J0)
        n_out = rho_1[:, :5, :5]
        needed = (direct_total(form, rho_1, U0, J0) - band_1
                  - mean_field_energy(n_out)
                  + mean_field_potential(n_in) @ spin_counts(n_out))
        formula = (correction(form, n_in, U0, J0)
                   - correction(form, n_out - n_in, U0, J0))
        assert abs(needed - formula) < 1e-9
        errors.append(correction(form, n_in, U0, J0) - needed)
    if form == "Dudarev":
        assert abs(errors[0] / errors[1] - 4) < 0.4
        print(f"error of C[n_in], input shift 0.02: {errors[0]:.3e} eV")
        print(f"error of C[n_in], input shift 0.01: {errors[1]:.3e} eV")

# ---------- half-filled shell: one spin full, the other empty ----------
half_filled = np.array([EYE, 0 * EYE])
print("--- half-filled d shell ---")
for form in FORMS:
    e_half = energy_u(form, half_filled, U0, J0)
    c_half = correction(form, half_filled, U0, J0)
    assert abs(e_half) < 1e-9
    assert abs(c_half - 2.5 * (U0 - J0)) < 1e-9
    print(f"{form}: E_U = {abs(e_half):.5f} eV, C = {c_half:.5f} eV")

print("every check passed")
```

Running it gives:

```
U = 4.0 eV, J = 1.0 eV, U-J = 3.0 eV
Slater integrals F2 = 8.6154 eV, F4 = 5.3846 eV
tensor averages: U 4.000000, U-J 3.000000 eV
d levels xy,yz,z2,xz,x2-y2 (eV): [-3.  -2.9 -2.2 -2.8 -1.6]
d-ligand hopping, same order (eV): [0.8 0.8 1.5 0.8 1.5]
ligand level -5.0 eV; mixing z2/x2-y2 0.3, yz/xz 0.1 eV
mean-field parameters A = 1.0, B = 1.0 eV
electrons up, down: 9 5
--- Dudarev ---
d electrons up 4.04127, down 0.10061
occupation eigenvalues up: [0.0413 1.     1.     1.     1.    ]
occupation eigenvalues down: [0.0118 0.0125 0.0126 0.0288 0.035 ]
spin-summed Tr[n n] = 4.00421
E_U = 0.20651 eV, Tr[V n] = -5.79980 eV
term to add C = 6.00631 eV = 0.220728 hartree
eigenvalue sum = -60.07450 eV
mean-field double-counting term = -6.41629 eV
total from eigenvalues = -60.48448 eV
total from functional  = -60.48448 eV
total if E_U is added instead of C = -66.28428 eV
dE/dU: re-solved 0.068837, explicit 0.068837
dE/dJ: re-solved -0.068837, explicit -0.068837
error of C[n_in], input shift 0.02: 2.164e-02 eV
error of C[n_in], input shift 0.01: 5.624e-03 eV
--- Liechtenstein ---
d electrons up 4.04104, down 0.10326
occupation eigenvalues up: [0.041 1.    1.    1.    1.   ]
occupation eigenvalues down: [0.0102 0.0121 0.0131 0.0305 0.0373]
spin-summed Tr[n n] = 4.00443
E_ee = 20.15554 eV, E_dc = 19.96369 eV
U/2 N^2 = 34.35049 eV, J/2 sum N_s^2 = 8.17035 eV
E_U = 0.19185 eV, Tr[V n] = -5.83275 eV
term to add C = 6.02460 eV = 0.221400 hartree
eigenvalue sum = -60.09429 eV
mean-field double-counting term = -6.42593 eV
total from eigenvalues = -60.49562 eV
total from functional  = -60.49562 eV
total if E_U is added instead of C = -66.32837 eV
dE/dU: re-solved 0.069937, explicit 0.069937
dE/dJ: re-solved -0.087895, explicit -0.087895
--- half-filled d shell ---
Dudarev: E_U = 0.00000 eV, C = 7.50000 eV
Liechtenstein: E_U = 0.00000 eV, C = 7.50000 eV
every check passed
```
